# Space-Group Selection Rules for Intervalley Scattering in Silicon: a numerical check

```python
# RESULT UNDER TEST: in silicon the product of the full space-group representation
# of the six Delta1 valleys with its conjugate contains, at the g-process wavevector,
# only Delta2'. The LO phonon alone has that symmetry, so zero-order g scattering
# needs LO.
# Symbols: k, q, G wavevectors in 2*pi/a; R point operation; w its translation in a;
# hw phonon energy (eV); D coupling constant (eV/angstrom = 1e8 eV/cm);
# eta artificial inequality of the two atoms (0 for silicon).
import itertools
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.interpolate import PchipInterpolator
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

# ---------- space group of diamond ----------
TAU = np.array([0.25, 0.25, 0.25])
ATOMS = np.array([[0, 0, 0], TAU])
OPS = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.zeros((3, 3))
        for row in range(3):
            R[row, perm[row]] = signs[row]
        OPS.append((R, np.prod(signs) < 0))     # True: exchanges the sublattices


def op_class(R):
    diagonal = np.allclose(R, np.diag(np.diag(R)))
    if np.linalg.det(R) > 0:
        return (0 if np.trace(R) > 2 else 1) if diagonal else 2
    return 3 if diagonal else 4


# order: identity, C2 on axis, other rotation, coordinate mirror, diagonal mirror
DELTA = {"Delta1": [1, 1, 1, 1, 1], "Delta1'": [1, 1, 1, -1, -1],
         "Delta2": [1, 1, -1, 1, -1], "Delta2'": [1, 1, -1, -1, 1],
         "Delta5": [2, -2, 0, 0, 0]}
# f process: parities under coordinate mirror and diagonal mirror
SIGMA = {"f(++)": [1, 0, 1, 1, 1], "f(+-)": [1, 0, -1, 1, -1],
         "f(-+)": [1, 0, -1, -1, 1], "f(--)": [1, 0, 1, -1, -1]}

K_GROUP = 0.85
N_CELL = 40
axes6 = np.vstack([np.eye(3), -np.eye(3)])
valley_arms = K_GROUP * axes6
g_arms = (2 - 2 * K_GROUP) * axes6
f_arms = K_GROUP * np.array([v for v in itertools.product([-1, 0, 1], repeat=3)
                             if np.sum(np.abs(v)) == 2])


def star_sum(arms, R, w):
    total = np.zeros(len(w), complex)
    for arm in arms:
        if np.allclose(R @ arm, arm):
            total += np.exp(-2j * np.pi * (w @ arm))
    return total


primitive = np.array([[0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.indices((N_CELL,) * 3).reshape(3, -1).T @ primitive
order = len(OPS) * len(cells)
full, symmetric, valley_norm = {}, {}, 0.0
for R, swaps in OPS:
    w = cells + (TAU if swaps else 0)
    chi = star_sum(valley_arms, R, w)
    chi_of_square = star_sum(valley_arms, R @ R, w @ R.T + w)
    product = np.abs(chi) ** 2
    sym_square = (chi ** 2 + chi_of_square) / 2
    valley_norm += product.sum() / order
    c = op_class(R)
    tr, axes_fixed = np.trace(R), np.trace(np.abs(R))
    ones = np.ones(len(w))
    irreps = {"Gamma1": ones, "Gamma12": (axes_fixed - 1) * ones,
              "Gamma15": tr * ones,
              "Gamma25'": ((tr**2 + np.trace(R @ R)) / 2 - axes_fixed) * ones}
    s_g, s_f = star_sum(g_arms, R, w), star_sum(f_arms, R, w)
    irreps.update({name: t[c] * s_g for name, t in DELTA.items()})
    irreps.update({name: t[c] * s_f for name, t in SIGMA.items()})
    for name, x in irreps.items():
        full[name] = full.get(name, 0) + np.vdot(x, product) / order
        symmetric[name] = symmetric.get(name, 0) + np.vdot(x, sym_square) / order
assert abs(valley_norm - 1) < 1e-8
dims = {"Gamma1": 1, "Gamma12": 2, "Gamma15": 3, "Gamma25'": 3}
dims.update({n: 6 * t[0] for n, t in DELTA.items()})
dims.update({n: 12 for n in SIGMA})
expected_full = {"Gamma1", "Gamma12", "Gamma15", "Delta2'", "f(++)", "f(+-)"}
expected_sym = {"Gamma1", "Gamma12", "Delta2'", "f(++)"}
for name in dims:
    assert abs(full[name] - (name in expected_full)) < 1e-8
    assert abs(symmetric[name] - (name in expected_sym)) < 1e-8
dim_full = sum(dims[n] * full[n].real for n in dims)
dim_sym = sum(dims[n] * symmetric[n].real for n in dims)
assert abs(dim_full - 36) < 1e-6 and abs(dim_sym - 21) < 1e-6

# ---------- electrons: local empirical pseudopotential ----------
A = 5.431                                        # lattice constant, angstrom
RY = sc.value("Rydberg constant times hc in eV")
B = 2 * np.pi / A
KIN = sc.hbar**2 * (B * 1e10)**2 / (2 * sc.m_e * sc.e)
fermi = KIN * (3 * np.pi**2 * 32)**(2 / 3) / (2 * np.pi)**2


def make_form(v_zero):
    nodes = np.sqrt([0, 3, 8, 11, 16])
    return PchipInterpolator(nodes, [v_zero, -0.21 * RY, 0.04 * RY, 0.08 * RY, 0])


FORM = make_form(-2 * fermi / 3)


def form_factor(Q, form=FORM):
    return np.where(Q < 4, form(np.minimum(Q, 4)), 0.0)


G_ALL = np.array([g for g in itertools.product(range(-6, 7), repeat=3)
                  if len({x % 2 for x in g}) == 1], float)


@lru_cache(maxsize=None)
def basis(center, eta):
    G = G_ALL[np.sum((G_ALL + np.array(center))**2, axis=1) < 21]
    d = G[:, None] - G[None]
    structure = (1 + eta) + (1 - eta) * np.exp(-2j * np.pi * (d @ TAU))
    return G, 0.5 * form_factor(np.linalg.norm(d, axis=2)) * structure


def state(k, center, eta=0.0):
    """Lowest conduction state: wavevectors k+G, energy, coefficients, k."""
    G, V = basis(tuple(center), eta)
    K = G + k
    H = V + np.diag(KIN * np.sum(K**2, axis=1))
    energy, c = eigh(H, subset_by_index=[4, 4])
    return K, energy[0], c[:, 0], np.array(k, float)


X, Y = np.eye(3)[0], np.eye(3)[1]
fit = minimize_scalar(lambda s: state(s * X, K_GROUP * X)[1], bounds=(0.7, 0.98),
                      method="bounded", options={"xatol": 1e-7})
K0, E_MIN = fit.x, fit.fun
assert 0.72 < K0 < 0.97


def valley(axis, offset=(0, 0, 0), eta=0.0):
    return state(K0 * axis + np.array(offset), K_GROUP * axis, eta)


step = 0.01


def mass(direction):
    up, down = valley(X, step * direction)[1], valley(X, -step * direction)[1]
    return 2 * KIN * step**2 / (up + down - 2 * E_MIN)


M_L, M_T = mass(X), mass(Y)
assert M_L > 0 and M_T > 0

# symmetry of the valley state, read from its plane-wave coefficients
bottom = valley(X)
G_int = np.rint(bottom[0] - bottom[3]).astype(int)
where = {tuple(g): i for i, g in enumerate(G_int)}
for R, swaps in OPS:
    if np.allclose(R @ X, X):
        RG = np.rint(G_int @ R.T).astype(int)
        image = [where[tuple(g)] for g in RG]
        phase = np.exp(-2j * np.pi * (RG @ (TAU * swaps)))
        assert abs(np.sum(bottom[2][image].conj() * bottom[2] * phase) - 1) < 1e-8

# ---------- phonons: Keating model ----------
ALPHA, BETA = 45.0, 12.0                         # N/m
M_SI = 28.0855 * sc.atomic_mass
BONDS = 0.25 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def phonons(q):
    D = np.zeros((6, 6), complex)
    for atom, sign in ((0, 1), (1, -1)):
        here, there = slice(3 * atom, 3 * atom + 3), slice(3 - 3 * atom, 6 - 3 * atom)
        n = 4 * sign * BONDS
        ph = np.exp(2j * np.pi * sign * (BONDS @ q))

        def form(i, j):                          # n_i . (u_j - u_centre)
            L = np.zeros(6, complex)
            L[there], L[here] = n[i] * ph[j], -n[i]
            return L
        for i in range(4):
            if atom == 0:
                L = form(i, i)
                D += ALPHA * np.outer(L.conj(), L)
            for j in range(i):
                L = form(i, j) + form(j, i)
                D += BETA / 4 * np.outer(L.conj(), L)
    w2, vec = np.linalg.eigh(D / M_SI)
    return sc.hbar * np.sqrt(np.maximum(w2, 0)) / sc.e, vec


hw_gamma = phonons(np.zeros(3))[0]
assert np.allclose(hw_gamma[3:], sc.hbar * np.sqrt(8 * (ALPHA + BETA) / M_SI) / sc.e)


def labels(q, vec, table):
    little = [(R, s) for R, s in OPS if np.allclose(R @ q, q)]
    weights = []
    for chars in table.values():
        P = sum(chars[op_class(R)] * np.kron([[0, 1], [1, 0]] if s else np.eye(2), R)
                for R, s in little) * chars[0] / len(little)
        weights.append(np.real(np.sum(vec.conj() * (P @ vec), axis=0)))
    weights = np.array(weights)
    assert np.all(weights.max(axis=0) > 1 - 1e-7)
    return np.array(list(table))[weights.argmax(axis=0)]


# ---------- electron-phonon coupling from displaced atomic potentials ----------
def coupling(initial, final, G0=(0, 0, 0), eta=0.0, form=FORM):
    q = final[3] - initial[3] + np.array(G0)
    Q = final[0][:, None] - initial[0][None]
    amp = (final[2].conj()[:, None] * initial[2][None] * (-0.5j * B)
           * form_factor(np.linalg.norm(Q, axis=2), form))
    force = []
    for x, scale in zip(ATOMS, (1 + eta, 1 - eta)):
        ph = np.exp(-2j * np.pi * ((Q - q) @ x))
        force.extend(np.einsum("ij,ijx->x", scale * amp * ph, Q))
    hw, vec = phonons(q)
    return hw, np.sqrt(2) * np.abs(np.array(force) @ vec), vec, q


UMK = (2, 0, 0)
hw_g, D_g, vec_g, q_g = coupling(bottom, valley(-X), UMK)
lab_g = labels(q_g, vec_g, DELTA)
assert list(lab_g[:3]) == ["Delta5", "Delta5", "Delta1"]
assert sorted(lab_g[3:]) == ["Delta2'", "Delta5", "Delta5"]
lo = int(np.where(lab_g == "Delta2'")[0][0])
to = [i for i in (3, 4, 5) if i != lo]
D_LO, HW_LO = D_g[lo], hw_g[lo]
ZERO = 1e-8 * D_LO
assert D_LO > 0.01 and np.all(np.delete(D_g, lo) < ZERO)
assert np.allclose(vec_g[:3, lo], -vec_g[3:, lo], atol=1e-7)
assert np.allclose(vec_g[:3, 2], vec_g[3:, 2], atol=1e-7)

# f process
hw_f, D_f, vec_f, q_f = coupling(bottom, valley(Y))
allowed_f = labels(q_f, vec_f, SIGMA) == "f(++)"
assert allowed_f.sum() == 2
assert np.all(D_f[~allowed_f] < 1e-8 * D_f.max()) and np.all(D_f[allowed_f] > 1e-5)

# same band without umklapp: LA and LO change roles
K_TEST = 0.4
_, D_n, vec_n, q_n = coupling(state(K_TEST * X, K_TEST * X),
                              state(-K_TEST * X, -K_TEST * X))
lab_n = labels(q_n, vec_n, DELTA)
D_normal_LA = D_n[lab_n == "Delta1"][0]
assert D_normal_LA > 1e-3 and np.all(D_n[lab_n != "Delta1"] < 1e-8 * D_normal_LA)

# unequal atoms: the sublattice exchange is lost and LA enters
ETA = 0.05
D_unequal = coupling(valley(X, eta=ETA), valley(-X, eta=ETA), UMK, ETA)[1]
assert D_unequal[2] > 1e-4 * D_LO


# ---------- states away from the valley centres ----------
def shifted(di, df):
    return coupling(valley(X, di), valley(-X, df), UMK)[1]


assert shifted((0.05, 0, 0), (-0.02, 0, 0))[2] < ZERO
equal_shift = shifted((0, 0.03, 0), (0, 0.03, 0))
assert np.all(equal_shift[:2] < ZERO)
d = 0.002
ta = [np.linalg.norm(shifted((0, s, 0), (0, -s, 0))[:2]) for s in (d, 2 * d)]
la = [shifted((0, s, s), (0, -s, -s))[2] for s in (2 * d, 4 * d)]
assert ta[0] > 100 * ZERO and abs(ta[1] / ta[0] / 2 - 1) < 0.03
assert la[0] > 100 * ZERO and abs(la[1] / la[0] / 4 - 1) < 0.05
assert shifted((0, 2 * d, 0), (0, -2 * d, 0))[2] < ZERO

# ---------- scattering rates for the example ----------
TEMP, E_EL = 300.0, 0.080
KT = sc.k * TEMP / sc.e
RHO = 8 * M_SI / (A * 1e-10)**3
M_D = (M_L * M_T**2)**(1 / 3)
assert E_EL > HW_LO


def dos(E):                                      # one spin, one valley, per J m^3
    E = np.maximum(E, 0) * sc.e
    return (M_D * sc.m_e)**1.5 * np.sqrt(E) / (np.sqrt(2) * np.pi**2 * sc.hbar**3)


def rates(D, hw):
    n = 1 / np.expm1(hw / KT)
    pre = np.pi * (D * sc.e * 1e10)**2 / (RHO * hw * sc.e / sc.hbar)
    return pre * n * dos(E_EL + hw), pre * (n + 1) * dos(E_EL - hw)


absorb, emit = rates(D_LO, HW_LO)
# golden rule by counting final states on a grid, atomic normalisation
E_F = (E_EL - HW_LO) * sc.e
m_axis = np.array([M_L, M_T, M_T]) * sc.m_e
k_top = np.sqrt(2 * m_axis * 1.2 * E_F) / sc.hbar
n_grid = 120
u = (np.arange(n_grid) + 0.5) / n_grid
e_axis = [sc.hbar**2 * (u * kt)**2 / (2 * m) for kt, m in zip(k_top, m_axis)]
e_grid = e_axis[0][:, None, None] + e_axis[1][None, :, None] + e_axis[2][None, None]
count = np.sum(np.abs(e_grid - E_F) < 0.1 * E_F)
density = count * np.prod(k_top / n_grid) / np.pi**3 / (0.2 * E_F)
raw_force = D_LO / np.sqrt(2) * sc.e * 1e10
omega = HW_LO * sc.e / sc.hbar
u2_volume = sc.hbar / (2 * M_SI * omega) * (A * 1e-10)**3 / 4
n_LO = 1 / np.expm1(HW_LO / KT)
emit_counted = 2 * np.pi / sc.hbar * raw_force**2 * u2_volume * (n_LO + 1) * density
assert abs(emit_counted / emit - 1) < 0.02       # grid-counting error

# ---------- size of neglected effects ----------
rng = np.random.default_rng(7)


def on_shell(E):
    s = rng.normal(size=3)
    return s / np.linalg.norm(s) * np.sqrt(E * np.array([M_L, M_T, M_T]) / KIN)


acoustic, optical = [], []
for _ in range(150):
    start = valley(X, on_shell(E_EL))
    hw, D, _, _ = coupling(start, valley(-X, on_shell(E_EL)), UMK)
    acoustic.append(np.sum(rates(D[:3], hw[:3])))
    D = coupling(start, valley(-X, on_shell(E_EL - HW_LO)), UMK)[1]
    optical.append(np.sum(D[3:]**2) / D_LO**2)
ac_mean, ac_err = np.mean(acoustic), np.std(acoustic) / np.sqrt(len(acoustic))
op_mean, op_err = np.mean(optical), np.std(optical) / np.sqrt(len(optical))
k_l = np.sqrt(E_EL * M_L / KIN)
e_out, e_in = [valley(X, (s * k_l, 0, 0))[1] - E_MIN for s in (1, -1)]
DOPING = 1e17
n_c = 12 * (M_D * sc.m_e * sc.k * TEMP / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
occupation = DOPING / n_c * np.exp(-(E_EL - HW_LO) / KT)
D_half = coupling(bottom, valley(-X), UMK, form=make_form(-fermi / 3))[1][lo]

# ---------- output ----------
print("Group elements summed:", order, " valley character norm: %.6f" % valley_norm)
print("Full product, dimension %.0f:" % dim_full,
      ", ".join(n for n in dims if full[n].real > 0.5))
print("Symmetric square, dimension %.0f:" % dim_sym,
      ", ".join(n for n in dims if symmetric[n].real > 0.5))
print("Umklapp phase exp(-i G.tau): %.0f" % np.exp(-2j * np.pi * (2 * X @ TAU)).real)
print("Lattice constant: %.4f nm" % (A / 10))
print("Form factors at G^2 = 3, 8, 11: %.2f %.2f %.2f Ry"
      % tuple(FORM(np.sqrt([3, 8, 11])) / RY))
print("Form factor at zero wavevector: %.3f Ry" % (FORM(0) / RY))
print("Valley position k0: %.4f (2pi/a)" % K0)
print("Reduced g wavevector: %.4f (2pi/a)" % q_g[0])
print("Longitudinal, transverse mass: %.3f %.3f m_e" % (M_L, M_T))
print("Density-of-states mass, one valley: %.3f m_e" % M_D)
print("Keating alpha, beta: %.0f %.0f N/m" % (ALPHA, BETA))
print("Zone-centre optical phonon: %.1f meV" % (1e3 * hw_gamma[5]))
for name, i in (("TA", 0), ("LA", 2), ("LO", lo), ("TO", to[0])):
    print("g %s (%s): energy %.1f meV, D = %.2e eV/cm"
          % (name, lab_g[i], 1e3 * hw_g[i], 1e8 * D_g[i]))
for i in np.where(allowed_f)[0]:
    print("f allowed mode %d of 6: energy %.1f meV, D = %.2e eV/cm"
          % (i + 1, 1e3 * hw_f[i], 1e8 * D_f[i]))
print("f largest forbidden D: %.1e eV/cm" % (1e8 * D_f[~allowed_f].max()))
print("No umklapp, k = %.1f: D(Delta1) = %.2e eV/cm, D(Delta2') = %.1e eV/cm"
      % (K_TEST, 1e8 * D_normal_LA, 1e8 * D_n[lab_n == "Delta2'"][0]))
print("Atoms made unequal by +-%.0f %%: g LA D = %.2e eV/cm"
      % (100 * ETA, 1e8 * D_unequal[2]))
print("TA amplitude ratio on doubling opposite shifts: %.3f" % (ta[1] / ta[0]))
print("LA amplitude ratio on doubling diagonal shifts: %.3f" % (la[1] / la[0]))
print("TA D for equal transverse shifts: %.1e eV/cm" % (1e8 * equal_shift[:2].max()))
print("Temperature: %.0f K, electron energy: %.0f meV" % (TEMP, 1e3 * E_EL))
print("Mass density: %.0f kg/m3" % RHO)
print("LO occupation number: %.4f" % n_LO)
print("LO g absorption rate: %.3e 1/s" % absorb)
print("LO g emission rate: %.3e 1/s" % emit)
print("LO g emission rate by state counting: %.3e 1/s" % emit_counted)
print("LO g total rate: %.3e 1/s" % (absorb + emit))
print("Neglected acoustic g rate: %.2e +- %.1e 1/s" % (ac_mean, ac_err))
print("Acoustic g rate / LO g rate: %.3f" % (ac_mean / (absorb + emit)))
print("Optical D^2 off centre / at centre: %.3f +- %.3f" % (op_mean, op_err))
print("Band energy at +k_l, -k_l (parabolic %.0f): %.1f %.1f meV"
      % (1e3 * E_EL, 1e3 * e_out, 1e3 * e_in))
print("Final-state occupation at %.0e cm^-3: %.4f" % (DOPING, occupation))
print("Collision broadening hbar*rate: %.3f meV"
      % (1e3 * sc.hbar * (absorb + emit) / sc.e))
print("LO g D with zero-wavevector potential halved: %.2e eV/cm" % (1e8 * D_half))
print("finished without a failed check")
```

Printed output:

```
Group elements summed: 3072000  valley character norm: 1.000000
Full product, dimension 36: Gamma1, Gamma12, Gamma15, Delta2', f(++), f(+-)
Symmetric square, dimension 21: Gamma1, Gamma12, Delta2', f(++)
Umklapp phase exp(-i G.tau): -1
Lattice constant: 0.5431 nm
Form factors at G^2 = 3, 8, 11: -0.21 0.04 0.08 Ry
Form factor at zero wavevector: -0.611 Ry
Valley position k0: 0.8535 (2pi/a)
Reduced g wavevector: 0.2929 (2pi/a)
Longitudinal, transverse mass: 0.873 0.184 m_e
Density-of-states mass, one valley: 0.310 m_e
Keating alpha, beta: 45 12 N/m
Zone-centre optical phonon: 65.1 meV
g TA (Delta5): energy 12.0 meV, D = 3.45e-07 eV/cm
g LA (Delta1): energy 17.6 meV, D = 5.64e-06 eV/cm
g LO (Delta2'): energy 64.1 meV, D = 4.68e+08 eV/cm
g TO (Delta5): energy 64.0 meV, D = 1.97e-05 eV/cm
f allowed mode 3 of 6: energy 48.2 meV, D = 2.02e+08 eV/cm
f allowed mode 6 of 6: energy 59.3 meV, D = 3.35e+08 eV/cm
f largest forbidden D: 2.7e-06 eV/cm
No umklapp, k = 0.4: D(Delta1) = 3.08e+08 eV/cm, D(Delta2') = 3.7e-07 eV/cm
Atoms made unequal by +-5 %: g LA D = 1.10e+07 eV/cm
TA amplitude ratio on doubling opposite shifts: 2.000
LA amplitude ratio on doubling diagonal shifts: 3.964
TA D for equal transverse shifts: 8.4e-07 eV/cm
Temperature: 300 K, electron energy: 80 meV
Mass density: 2329 kg/m3
LO occupation number: 0.0916
LO g absorption rate: 9.906e+10 1/s
LO g emission rate: 3.927e+11 1/s
LO g emission rate by state counting: 3.926e+11 1/s
LO g total rate: 4.918e+11 1/s
Neglected acoustic g rate: 3.50e+11 +- 2.7e+10 1/s
Acoustic g rate / LO g rate: 0.711
Optical D^2 off centre / at centre: 0.966 +- 0.003
Band energy at +k_l, -k_l (parabolic 80): 81.7 78.3 meV
Final-state occupation at 1e+17 cm^-3: 0.0021
Collision broadening hbar*rate: 0.324 meV
LO g D with zero-wavevector potential halved: 4.71e+08 eV/cm
finished without a failed check
```
